# The infinite solar tandem and the Landsberg bound: a numerical check

```python
# Result under test: a stack of ideal radiative cells, one per photon energy E,
# each at its best voltage V(E), turns about 86.8 % of fully concentrated
# black-body sunlight (Ts = 6000 K) into work at Tc = 300 K. The Landsberg bound
# 1 - 4t/3 + t^4/3 (t = Tc/Ts) exceeds it by two positive losses: the available
# work of the re-emitted light, and Tc times the entropy made in absorption.
# Symbols: x = E/kTs, xc = E/kTc, y = (E - eV)/kTc, n = photons per mode,
# s(n) = entropy per mode in units of k. Efficiencies are shares of sigma Ts^4.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import xlogy

T_SUN, T_CELL = 6000.0, 300.0
t0 = T_CELL / T_SUN
K_EV = const.k / const.e
kts, ktc = K_EV * T_SUN, K_EV * T_CELL
NORM = 15 / np.pi**4
nodes, weights = np.polynomial.legendre.leggauss(240)
X = 20 * (nodes + 1)
WX = 20 * weights


def bose(y):
    return np.exp(-y) / (-np.expm1(-y))


def entropy(n):
    return (1 + n) * np.log1p(n) - xlogy(n, n)


def mode_sum(values):
    return NORM * np.sum(WX * X**2 * values)


def best_y(n_source, xc):
    """Root of the stationarity condition, by bisection."""
    low = np.log1p(1 / n_source)
    high = xc + 0 * low
    for _ in range(100):
        mid = (low + high) / 2
        n = bose(mid)
        rising = n * (1 + n) * (xc - mid) > n_source - n
        low = np.where(rising, mid, low)
        high = np.where(rising, high, mid)
    return (low + high) / 2


def stack(t, dilution=1.0):
    """Efficiency, heat share, y and n of the optimised stack."""
    xc = X / t
    n_cold = bose(xc)
    source = n_cold + dilution * (bose(X) - n_cold)
    y = best_y(source, xc)
    n = bose(y)
    work = mode_sum(t * (source - n) * (xc - y)) / dilution
    heat = mode_sum(t * (source - n) * y) / dilution
    return work, heat, y, n


eta, heat_share, Y, N = stack(t0)
XC, NS, NC = X / t0, bose(X), bose(X / t0)
landsberg = 1 - 4 * t0 / 3 + t0**4 / 3

# Emission law: Fermi-filled levels give a Bose function shifted by eV.
e_up, e_down, mu_up, mu_down = 0.80, -0.67, 0.66, -0.64
f_up = 1 / (1 + np.exp((e_up - mu_up) / ktc))
f_down = 1 / (1 + np.exp((e_down - mu_down) / ktc))
ratio = f_up * (1 - f_down) / (f_down - f_up)
shifted = bose((e_up - e_down - mu_up + mu_down) / ktc)
assert abs(ratio / shifted - 1) < 1e-10

# Efficiency from the definition: SI fluxes, direct search for each voltage.
step = 40 * kts / 800
direct_power = 0.0
for energy in step * (np.arange(800) + 0.5):
    n_sun = bose(energy / kts)

    def minus_work(v, energy=energy, n_sun=n_sun):
        return -v * (1 - bose((energy - v) / ktc) / n_sun)

    found = minimize_scalar(minus_work, bounds=(0, energy * (1 - t0)),
                            method="bounded", options={"xatol": 1e-9})
    flux = 2 * np.pi * (energy * const.e)**2 / (const.h**3 * const.c**2)
    direct_power += flux * n_sun * (-found.fun * const.e) * step * const.e
p_in_si = const.Stefan_Boltzmann * T_SUN**4
eta_direct = direct_power / p_in_si
assert abs(eta_direct - eta) < 2e-6
assert abs(eta - 0.868) < 6e-4

# One maximum only, at low, middle and high photon energy.
for x in (0.05, 2.8, 8.0):
    v_grid = np.linspace(0, x * (1 - t0), 2001)
    w_grid = v_grid * (1 - bose((x - v_grid) / t0) / bose(x))
    signs = np.sign(np.diff(w_grid))
    assert np.count_nonzero(np.diff(signs)) == 1

# Limits of low and high photon energy.
x_low = 1e-4
y_low = float(best_y(np.array(bose(x_low)), x_low / t0))
share_low = t0 * (bose(x_low) - bose(y_low)) * (x_low / t0 - y_low)
share_low /= x_low * bose(x_low)
t_low = T_SUN * x_low / (t0 * y_low) * t0
assert abs(share_low - (1 - np.sqrt(t0))**2) < 1e-4
assert abs(t_low / np.sqrt(T_SUN * T_CELL) - 1) < 1e-3
x_high = 15.0
y_high = x_high
for _ in range(60):
    y_high = x_high + np.log(1 + x_high / t0 - y_high)
y_root = float(best_y(np.array(bose(x_high)), x_high / t0))
assert abs(y_high - y_root) < 1e-5

# One common absorber temperature: mode sum against the closed form.


def thermal(theta):
    return (1 - theta**4) * (1 - t0 / theta)


for theta in (0.3, 0.42, 0.7):
    summed = mode_sum((NS - bose(X / theta)) * X * (1 - t0 / theta))
    assert abs(summed - thermal(theta)) < 1e-8
best_theta = minimize_scalar(lambda a: -thermal(a), bounds=(t0, 1),
                             method="bounded").x
assert thermal(best_theta) < eta < landsberg < 1 - t0

# Landsberg bound: mode-by-mode balance against the closed form.
bound_modes = t0 * ((NS - NC) * XC - entropy(NS) + entropy(NC))
assert abs(mode_sum(bound_modes) - landsberg) < 1e-7

# Two losses from energy and entropy balances account for the whole gap.
loss_light = mode_sum(t0 * ((N - NC) * XC - entropy(N) + entropy(NC)))
loss_entropy = heat_share + mode_sum(t0 * (entropy(N) - entropy(NS)))
assert loss_light > 0 and loss_entropy > 0
assert abs(landsberg - eta_direct - loss_light - loss_entropy) < 3e-6

# The same losses are areas between the voltage curve and the rectangle.
for x in (0.3, 2.8, 8.0):
    xc = x / t0
    y = float(best_y(np.array(bose(x)), xc))
    n, ns, nc = bose(y), bose(x), bose(xc)
    left = quad(lambda u: (xc - u) * bose(u) * (1 + bose(u)),
                y, min(xc, y + 50), epsabs=0, epsrel=1e-10, limit=200)[0]
    top = quad(lambda u: (y - u) * bose(u) * (1 + bose(u)),
               x, y, epsabs=0, epsrel=1e-10)[0]
    light = (n - nc) * xc - entropy(n) + entropy(nc)
    made = (ns - n) * y + entropy(n) - entropy(ns)
    assert abs(left / light - 1) < 1e-7 and abs(top / made - 1) < 1e-7

# Non-reciprocal chain: each stage receives the light emitted by the last one.
y_second = best_y(N, XC)
two_stage = eta + mode_sum(t0 * (N - bose(y_second)) * (XC - y_second))
assert eta < two_stage < landsberg
chain = {}
for stages in (10, 100, 1000):
    part = np.arange(stages + 1) / (stages + 1)
    y_steps = X[:, None] + (XC - X)[:, None] * part
    n_steps = bose(y_steps)
    drops = n_steps[:, :-1] - n_steps[:, 1:]
    work = np.sum(drops * (XC[:, None] - y_steps[:, 1:]), axis=1)
    chain[stages] = mode_sum(t0 * work)
    assert 0 < landsberg - chain[stages] < (1 - t0) / (stages + 1)

# GaAs-like member of the stack: band 1.42 to 1.52 eV.
p_in = p_in_si * 1e-4
e_low, e_high = 1.42, 1.52
gl, gw = np.polynomial.legendre.leggauss(24)
e_band = (e_low + e_high) / 2 + (e_high - e_low) / 2 * gl
w_band = (e_high - e_low) / 2 * gw / kts
xb = e_band / kts
current_unit = p_in / kts * NORM * w_band * xb**2


def band_current(v):
    return np.sum(current_unit * (bose(xb) - bose((e_band - v) / ktc)))


v_band = minimize_scalar(lambda v: -v * band_current(v), bounds=(0, 1.41),
                         method="bounded", options={"xatol": 1e-9}).x
j_band = band_current(v_band)
p_band = v_band * j_band
yb = best_y(bose(xb), e_band / ktc)
p_ideal = np.sum(current_unit * (bose(xb) - bose(yb)) * (e_band - ktc * yb))
p_band_in = np.sum(current_unit * bose(xb) * e_band)
assert p_band < p_ideal < p_band_in

# A radiative efficiency q below one, the same at every voltage, acts like
# concentration reduced to q with emission into the whole hemisphere.
q_rad, e_mid = 0.1, 1.47
ns, nc = bose(e_mid / kts), bose(e_mid / ktc)
lossy = minimize_scalar(
    lambda v: -v * (1 - (bose((e_mid - v) / ktc) - nc) / (q_rad * (ns - nc))),
    bounds=(0, e_mid * (1 - t0)), method="bounded", options={"xatol": 1e-10})
src = nc + q_rad * (ns - nc)
y_dim = float(best_y(np.array(src), e_mid / ktc))
dim = (src - bose(y_dim)) * (e_mid - ktc * y_dim) / (q_rad * (ns - nc))
assert abs(-lossy.fun / dim - 1) < 1e-8

# Neglected effects, with rough typical inputs. The carrier density and Auger
# current are for an undoped layer with a fixed gap.
r_series = 1e-3      # ohm cm2
r_thermal = 0.1      # K cm2/W
mass_e, mass_h = 0.067, 0.5
auger, thickness = 1e-30, 1e-4   # cm6/s, cm
half_angle = 0.267   # degrees, the sun seen from the earth
one_sun = np.sin(np.radians(half_angle))**2

t_hot = T_CELL
for _ in range(40):
    t_hot = T_CELL + r_thermal * p_in * stack(t_hot / T_SUN)[1]
assert abs(t_hot - T_CELL - r_thermal * p_in * stack(t_hot / T_SUN)[1]) < 1e-6
eta_hot = stack(t_hot / T_SUN)[0]


def carriers(mass, level):
    scale = mass * const.m_e * const.k * T_CELL / (2 * np.pi * const.hbar**2)
    filled = quad(lambda u: 2 * u * u / (1 + np.exp(u * u - level)), 0, 8)[0]
    return 2 * scale**1.5 * 1e-6 * 2 / np.sqrt(np.pi) * filled


gap_y = (e_low - v_band) / ktc
level_e = brentq(lambda a: np.log(carriers(mass_e, a)
                                  / carriers(mass_h, -gap_y - a)),
                 -gap_y - 5, 8)
density = carriers(mass_e, level_e)
fill_e = 1 / (1 + np.exp(-level_e))
fill_h = 1 / (1 + np.exp(gap_y + level_e))
j_auger = const.e * auger * density**3 * thickness


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("sun temperature", T_SUN, "K")
show("cell temperature", T_CELL, "K")
show("incident power", p_in, "W/cm2")
show("stack efficiency, stationarity", 100 * eta, "%", 5)
show("stack efficiency, direct search", 100 * eta_direct, "%", 5)
show("Landsberg bound", 100 * landsberg, "%", 5)
show("Carnot value", 100 * (1 - t0), "%")
show("loss: work in re-emitted light", 100 * loss_light, "%")
show("loss: entropy made, times Tc", 100 * loss_entropy, "%")
show("heat rejected by stack", 100 * heat_share, "%")
show("best single-temperature absorber", 100 * thermal(best_theta), "%")
show("its temperature", best_theta * T_SUN, "K")
show("low-energy limit of T", np.sqrt(T_SUN * T_CELL), "K")
show("low-energy limit of share", 100 * (1 - np.sqrt(t0))**2, "%")
for energy in (0.5, 1.47, 3.0):
    ns = bose(energy / kts)
    y = float(best_y(np.array(ns), energy / ktc))
    share = (1 - bose(y) / ns) * (1 - ktc * y / energy)
    print(f"E = {energy} eV: V = {energy - ktc * y:.4f} V, "
          f"T = {energy / (K_EV * y):.0f} K, n_s = {ns:.4g}, "
          f"n = {bose(y):.4g}, share = {100 * share:.2f} %")
show("two stacks in non-reciprocal chain", 100 * two_stage, "%")
for stages, value in chain.items():
    show(f"chain of {stages} equal voltage steps", 100 * value, "%", 5)
print(f"GaAs-like band: {e_low} to {e_high} eV")
show("band incident power", p_band_in, "W/cm2")
show("band best single voltage", v_band, "V")
show("band current density", j_band, "A/cm2")
show("band output, single voltage", p_band, "W/cm2")
show("band output, voltage for each energy", p_ideal, "W/cm2")
show("loss from single voltage", 100 * (1 - p_band / p_ideal), "%")
show("series resistance (rough)", r_series, "ohm cm2")
show("series voltage drop at band current", r_series * j_band, "V")
show("thermal resistance (rough)", r_thermal, "K cm2/W")
show("cell temperature with heating", t_hot, "K")
show("stack efficiency with heating", 100 * eta_hot, "%")
show("electron mass (rough)", mass_e, "m")
show("hole mass (rough)", mass_h, "m")
show("carrier density", density, "cm^-3", 3)
show("electron filling at band edge", fill_e, "", 3)
show("hole filling at band edge", fill_h, "", 3)
show("absorption factor at band edge", 1 - fill_e - fill_h, "", 3)
show("Auger coefficient (rough)", auger, "cm6/s")
show("cell thickness (rough)", thickness * 1e4, "um")
show("Auger current density", j_auger, "A/cm2", 3)
show("stack, radiative efficiency 0.1", 100 * stack(t0, q_rad)[0], "%")
show("sun half-angle (rough)", half_angle, "degree")
show("full concentration", 1 / one_sun, "suns", 3)
show("stack at 1000 suns, hemisphere emission", 100 * stack(t0, 1000 * one_sun)[0], "%")
show("stack at one sun, hemisphere emission", 100 * stack(t0, one_sun)[0], "%")
show("stack for sun at 5772 K", 100 * stack(T_CELL / 5772)[0], "%")
print("no test failed")
```

Running it gives:

```
sun temperature: 6000 K
cell temperature: 300 K
incident power: 7349 W/cm2
stack efficiency, stationarity: 86.82 %
stack efficiency, direct search: 86.82 %
Landsberg bound: 93.334 %
Carnot value: 95 %
loss: work in re-emitted light: 1.693 %
loss: entropy made, times Tc: 4.821 %
heat rejected by stack: 11.16 %
best single-temperature absorber: 85.36 %
its temperature: 2544 K
low-energy limit of T: 1342 K
low-energy limit of share: 60.28 %
E = 0.5 eV: V = 0.4125 V, T = 1714 K, n_s = 0.6134, n = 0.03503, share = 77.78 %
E = 1.47 eV: V = 1.2963 V, T = 2538 K, n_s = 0.06185, n = 0.001208, share = 86.46 %
E = 3.0 eV: V = 2.7294 V, T = 3326 K, n_s = 0.00303, n = 2.843e-05, share = 90.13 %
two stacks in non-reciprocal chain: 88.34 %
chain of 10 equal voltage steps: 86.175 %
chain of 100 equal voltage steps: 92.805 %
chain of 1000 equal voltage steps: 93.285 %
GaAs-like band: 1.42 to 1.52 eV
band incident power: 310.9 W/cm2
band best single voltage: 1.283 V
band current density: 207.4 A/cm2
band output, single voltage: 266.1 W/cm2
band output, voltage for each energy: 268.8 W/cm2
loss from single voltage: 1.007 %
series resistance (rough): 0.001 ohm cm2
series voltage drop at band current: 0.2074 V
thermal resistance (rough): 0.1 K cm2/W
cell temperature with heating: 404 K
stack efficiency with heating: 83.07 %
electron mass (rough): 0.067 m
hole mass (rough): 0.5 m
carrier density: 1.31e+17 cm^-3
electron filling at band edge: 0.251
hole filling at band edge: 0.0146
absorption factor at band edge: 0.734
Auger coefficient (rough): 1e-30 cm6/s
cell thickness (rough): 1 um
Auger current density: 0.0361 A/cm2
stack, radiative efficiency 0.1: 82.76 %
sun half-angle (rough): 0.267 degree
full concentration: 4.6e+04 suns
stack at 1000 suns, hemisphere emission: 80.07 %
stack at one sun, hemisphere emission: 68.27 %
stack for sun at 5772 K: 86.38 %
no test failed
```
